# Appendix: Coupled interstitial and vacancy transport under local equilibrium

Self-interstitials (I) and vacancies (V) in a crystalline wafer diffuse and annihilate in pairs. When pair annihilation and generation hold the two species in local equilibrium, a single variable describes both. This appendix derives the transport equation for that variable, its steady profile in a wafer oxidised on one face, the recombination rate hidden in that profile, and a bound on the time needed to reach it.

## 1. Premises and conventions

Depth $x$ runs from the oxidising front face at $x=0$ to the back face at $x=L$. Fluxes are positive toward increasing $x$. The premises are as follows.

1. Transport is one-dimensional, the temperature $T$ is uniform and constant, and $L$ is constant.
2. The concentrations $C_I$ and $C_V$ are dilute. Their thermal equilibrium values $C_I^*$ and $C_V^*$ and the diffusivities $D_I$ and $D_V$ are positive constants. No drift acts on the defects.
3. In the bulk, defects appear and disappear only as I–V pairs. Traps, clusters and dislocations are absent.
4. Pair reactions are fast enough to maintain local equilibrium at every depth.
5. Before oxidation both species are at thermal equilibrium. For $t>0$ oxidation fixes the interstitial supersaturation at the front, $C_I(0,t)/C_I^*=s_0>1$.
6. The back is inert: no oxidation takes place there. It acts as an ideal sink and source, which holds both species at $C_I^*$ and $C_V^*$.

Define the normalised concentrations

$$s_I=\frac{C_I}{C_I^*},\qquad s_V=\frac{C_V}{C_V^*}.$$

In a dilute solution the chemical potentials, measured from their values at thermal equilibrium, are

$$\mu_I=k_BT\ln s_I,\qquad \mu_V=k_BT\ln s_V .$$

Annihilation of a pair restores the perfect lattice, so equilibrium of the pair reaction requires $\mu_I+\mu_V=0$. Hence $s_Is_V=1$, and one variable $s$ is enough:

$$C_I=C_I^*\,s,\qquad C_V=\frac{C_V^*}{s}. \tag{1}$$

The boundary and initial conditions become $s(0,t)=s_0$, $s(L,t)=1$ and $s(x,0)=1$.

## 2. Elimination of the recombination rate

Let $R$ be the net number of pairs annihilated per unit volume and time. Fick's law and conservation of each species give

$$\frac{\partial C_I}{\partial t}=D_I\frac{\partial^2C_I}{\partial x^2}-R,\qquad
\frac{\partial C_V}{\partial t}=D_V\frac{\partial^2C_V}{\partial x^2}-R. \tag{2}$$

The same $R$ stands in both equations because each event removes one defect of each kind. Subtraction of the second equation from the first cancels it:

$$\frac{\partial}{\partial t}(C_I-C_V)=\frac{\partial^2}{\partial x^2}(D_IC_I-D_VC_V). \tag{3}$$

Equation (3) needs no rate law. It has two unknowns, and local equilibrium supplies the missing relation.

Introduce the abbreviations

$$A=D_IC_I^*,\qquad B=D_VC_V^*,$$

and the two functions

$$u(s)=C_I^*s-\frac{C_V^*}{s},\qquad \Phi(s)=As-\frac{B}{s}. \tag{4}$$

By (1), $u=C_I-C_V$ and $\Phi=D_IC_I-D_VC_V$. Equation (3) is therefore

$$\frac{\partial u}{\partial t}=\frac{\partial^2\Phi}{\partial x^2}. \tag{5}$$

Local equilibrium does not mean $R=0$. If $R$ vanished in a steady state, (2) would require both $s''=0$ and $(1/s)''=0$, where primes on $s$ denote depth derivatives. With $s''=0$, however, $(1/s)''=2s'^2/s^3$, which vanishes only for uniform $s$. A non-uniform steady profile thus needs a non-zero $R$, which Section 5 calculates.

## 3. The effective diffusivity

Differentiation of (4) gives

$$\frac{du}{ds}=C_I^*+\frac{C_V^*}{s^2},\qquad
\frac{d\Phi}{ds}=D_IC_I^*+\frac{D_VC_V^*}{s^2}. \tag{6}$$

Both derivatives are positive for $s>0$, so $u$ and $\Phi$ each increase with $s$ and either can replace it as the variable. Their ratio is

$$D_{\rm eff}(s)=\frac{d\Phi/ds}{du/ds}
=\frac{D_IC_I^*+D_VC_V^*/s^2}{C_I^*+C_V^*/s^2}. \tag{7}$$

The chain rule gives $\partial\Phi/\partial x=D_{\rm eff}\,\partial u/\partial x$, and (5) becomes a nonlinear diffusion equation for the excess $u=C_I-C_V$:

$$\frac{\partial u}{\partial t}=\frac{\partial}{\partial x}\left(D_{\rm eff}\frac{\partial u}{\partial x}\right). \tag{8}$$

Multiplication of the numerator and denominator of (7) by $s$ shows what $D_{\rm eff}$ means:

$$D_{\rm eff}=\frac{D_IC_I+D_VC_V}{C_I+C_V}. \tag{9}$$

It is the average of the two diffusivities, weighted by the local concentrations, and so lies between $D_I$ and $D_V$. It tends to $D_I$ for $s\to\infty$ and to $D_V$ for $s\to0$. Its slope,

$$\frac{dD_{\rm eff}}{ds}=\frac{2s\,C_I^*C_V^*(D_I-D_V)}{(C_I^*s^2+C_V^*)^2}, \tag{10}$$

has the sign of $D_I-D_V$.

The variable in (8) matters. In terms of $s$, (5) and (6) give

$$\left(C_I^*+\frac{C_V^*}{s^2}\right)\frac{\partial s}{\partial t}
=\frac{\partial}{\partial x}\left[\left(A+\frac{B}{s^2}\right)\frac{\partial s}{\partial x}\right]. \tag{11}$$

The bracket contains $A+B/s^2=D_{\rm eff}\,du/ds$. Applying the product rule and dividing by $du/ds$ yields

$$\frac{\partial s}{\partial t}=\frac{\partial}{\partial x}\left(D_{\rm eff}\frac{\partial s}{\partial x}\right)
-\frac{2C_V^*D_{\rm eff}}{s\,(C_I^*s^2+C_V^*)}\left(\frac{\partial s}{\partial x}\right)^2. \tag{12}$$

The last term arises because $du/ds$ depends on $s$. The supersaturation itself therefore does not obey (8) with $u$ replaced by $s$.

## 4. Steady profile

In a steady state the left side of (5) vanishes, so $\Phi$ is linear in depth. With the end values

$$\Phi_0=As_0-\frac{B}{s_0},\qquad \Phi_L=A-B,$$

the profile is

$$As-\frac{B}{s}=\Phi_0-Jx,\qquad J=\frac{\Phi_0-\Phi_L}{L}. \tag{13}$$

The constant $J=-d\Phi/dx$ is the interstitial flux minus the vacancy flux. Inserting the end values gives

$$J=\frac{s_0-1}{L}\left(A+\frac{B}{s_0}\right), \tag{14}$$

which is positive for $s_0>1$.

Multiplication of (13) by $s$ gives the quadratic $As^2-\Phi s-B=0$. The product of its roots is $-B/A<0$, so exactly one root is positive:

$$s(x)=\frac{\Phi+\sqrt{\Phi^2+4AB}}{2A},\qquad \Phi=\Phi_0-Jx. \tag{15}$$

The ideal sink at the back enters through $\Phi_L$. If the back instead blocked both species, $J$ would be zero there and hence at every depth. Then $\Phi$ would be uniform, and the steady supersaturation would equal $s_0$ throughout the wafer.

## 5. Separate fluxes and recombination

From $J=-(A+B/s^2)s'$, the slope of the profile is

$$s'=-\frac{Js^2}{As^2+B}. \tag{16}$$

Fick's law for each species, with (1), then gives

$$J_I=-As'=J\,\frac{As^2}{As^2+B},\qquad
J_V=\frac{Bs'}{s^2}=-J\,\frac{B}{As^2+B}. \tag{17}$$

Interstitials flow toward the back and vacancies toward the front. The difference $J_I-J_V$ equals $J$ at every depth, as required.

The steady interstitial equation in (2) reads $R=As''$. Differentiation of $(A+B/s^2)s'=-J$ gives

$$\left(A+\frac{B}{s^2}\right)s''=\frac{2B}{s^3}s'^2 .$$

Substitution of (16) leads to

$$R=\frac{2ABJ^2}{(As+B/s)^3}=\frac{2ABJ^2}{(\Phi^2+4AB)^{3/2}}. \tag{18}$$

The second form follows from $(As+B/s)^2=(As-B/s)^2+4AB$. Since $R>0$, there is net annihilation of pairs at every depth. Since $s''=R/A>0$, the profile is convex and lies below the straight line that joins its end values.

Integration of $R=As''=-dJ_I/dx$ over the wafer gives the net number of pairs annihilated per unit area and time:

$$\int_0^LR\,dx=J_I(0)-J_I(L). \tag{19}$$

Division by $J_I(0)$ gives the net fraction of the entering interstitial flux that is lost to recombination in the bulk:

$$f=1-\frac{J_I(L)}{J_I(0)}=1-\frac{As_0^2+B}{s_0^2(A+B)}. \tag{20}$$

A rate law is needed to estimate how far the concentration product departs from equilibrium. For bimolecular recombination with coefficient $k$,

$$R=k(C_IC_V-C_I^*C_V^*).$$

Inserting the rate (18) of the local-equilibrium profile gives the first estimate

$$\delta=\frac{C_IC_V}{C_I^*C_V^*}-1=\frac{R}{kC_I^*C_V^*}. \tag{21}$$

For $B\le A$ and $s\ge1$, the sum $As+B/s$ does not decrease with $s$, because its derivative is $A-B/s^2\ge0$. The largest $R$, and with it the largest $\delta$, is then found at the back, where $s=1$.

## 6. A bound on the approach to steady state

Since $d\Phi=D_{\rm eff}\,du$, (5) can also be written

$$\frac{\partial\Phi}{\partial t}=D_{\rm eff}\frac{\partial^2\Phi}{\partial x^2}. \tag{22}$$

By the parabolic maximum principle, the bounded solution $\Phi$ stays between $\Phi_L$ and $\Phi_0$, so $1\le s\le s_0$. Let $\Phi_{\rm ss}$ be the linear steady profile, and let $\chi=\Phi_{\rm ss}-\Phi$ be the remaining deficit. Because $\Phi_{\rm ss}$ has no second derivative,

$$\frac{\partial\chi}{\partial t}=D_{\rm eff}\frac{\partial^2\chi}{\partial x^2},\qquad
\chi(x,0)=(\Phi_0-\Phi_L)\left(1-\frac{x}{L}\right),$$

and $\chi=0$ at both faces for $t>0$. The maximum principle gives $\chi\ge0$.

Let $D_m$ be the smallest value of $D_{\rm eff}$ for $1\le s\le s_0$. By (10), it is $D_{\rm eff}(1)$ when $D_I\ge D_V$. Consider the comparison function

$$w=(\Phi_0-\Phi_L)\cos\left(\frac{\pi x}{2L}\right)e^{-t/\tau},\qquad
\tau=\frac{4L^2}{\pi^2D_m}. \tag{23}$$

It satisfies

$$\frac{\partial w}{\partial t}-D_{\rm eff}\frac{\partial^2w}{\partial x^2}
=(D_{\rm eff}-D_m)\frac{\pi^2}{4L^2}\,w\ge0 .$$

Three comparisons complete the argument.

- At $t=0$, the cosine is concave on $0\le x\le L$ and meets the line $1-x/L$ at both ends, so $w\ge\chi$.
- At both faces, $w\ge0=\chi$ for $t>0$.
- At the corner $x=0$, $t=0$, where the front value jumps, $\chi$ does not exceed $\Phi_0-\Phi_L$, which is the limit of $w$.

The comparison principle therefore gives $0\le\chi\le w$ at all later times. Since $d\Phi/ds\ge A$, the deficit in supersaturation obeys

$$0\le s_{\rm ss}-s\le\frac{\Phi_0-\Phi_L}{A}\,e^{-t/\tau}. \tag{24}$$

## 7. Numerical illustration

Consider a model semiconductor wafer of thickness 0.05 cm, oxidised on its front face at 1373.15 K for 14400 s, with an inert back. The following parameters are assumed:

- $C_I^*=$ 10¹⁴ cm⁻³ and $C_V^*=$ 2 × 10¹⁴ cm⁻³;
- $D_I=$ 10⁻⁶ cm²/s and $D_V=$ 4 × 10⁻⁷ cm²/s;
- front supersaturation $s_0=$ 4;
- recombination coefficient $k=$ 10⁻¹² cm³/s.

The results below belong to this model.

**Transport products.** The definitions give $A=$ 1.00 × 10⁸ cm⁻¹ s⁻¹ and $B=$ 8.00 × 10⁷ cm⁻¹ s⁻¹. At the front, the interstitial chemical potential is $k_BT\ln s_0=$ 0.164 eV, and that of the vacancies is its negative.

**Time.** Here $D_I>D_V$, so $D_m=D_{\rm eff}(1)=$ 6.00 × 10⁻⁷ cm²/s and $\tau=$ 1690 s. At the end of the oxidation, (24) bounds the deficit in $s$ by 7.1 × 10⁻⁴. The steady profile is used from here on.

**Profile.** Equation (14) gives $J=$ 7.20 × 10⁹ cm⁻² s⁻¹. Equations (15), (1) and (7) give the following values.

| $x/L$ | $C_I/C_I^*=s$ | $C_V/C_V^*=1/s$ | $D_{\rm eff}$ (cm²/s) |
|---|---|---|---|
| 0 | 4.00 | 0.250 | 9.33 × 10⁻⁷ |
| 1/4 | 3.15 | 0.317 | 9.00 × 10⁻⁷ |
| 1/2 | 2.34 | 0.427 | 8.40 × 10⁻⁷ |
| 3/4 | 1.60 | 0.625 | 7.37 × 10⁻⁷ |
| 1 | 1.00 | 1.00 | 6.00 × 10⁻⁷ |

At half depth the supersaturation is 2.34, below the value 2.50 on the straight line between the end values. This is the convexity derived from $R>0$.

**Recombination.** By (17), the interstitial flux is 6.86 × 10⁹ cm⁻² s⁻¹ at the front and 4.00 × 10⁹ cm⁻² s⁻¹ at the back. Equation (20) gives $f=$ 0.417: the interstitial flux at the back is smaller than that at the front by this fraction, owing to net recombination in the bulk.

**Consistency of local equilibrium.** Since $B<A$, the recombination rate is largest at the back, where (18) gives 1.42 × 10¹¹ cm⁻³ s⁻¹. Equation (21) then estimates the largest relative departure of $C_IC_V$ from $C_I^*C_V^*$ in the steady profile as $\delta=$ 7.1 × 10⁻⁶.